How a weak in-plane magnetic field raises the ground-subband mass

**The situation**

Electrons in a quantum well move freely in the plane of the layer and are held in the perpendicular direction z. Apply a magnetic field in the plane, along y. An electron travelling along x feels a Lorentz force along z, where the well prevents it from completing a cyclotron orbit. It can still be pushed towards one side of the well. The question is what this small displacement does to its motion along x.

Let the electron charge be −e, with e > 0, and let the effective-mass tensor be diagonal, with position-independent masses m_x, m_y and m_z. Choose

A = (Bz, 0, 0).

Then (curl A)_y = ∂A_x/∂z − ∂A_z/∂x = B, and the other components vanish. The kinetic momentum is p + eA. Since the Hamiltonian contains neither x nor y, k_x and k_y are conserved, and the motion along z obeys

H = p_z²/2m_z + V(z) + (ħk_x + eBz)²/2m_x + ħ²k_y²/2m_y.

The last term is a number added to the energy, so the mass along the field stays m_y. From here on I write k for k_x and omit the k_y term. Spin adds a constant energy for each spin direction if spin-orbit coupling is neglected, and it is omitted too. The mass in question is the inverse curvature of the subband:

1/m_x* = (1/ħ²) ∂²E/∂k².

**First case: a parabolic well**

For V = m_z ω²z²/2 the problem can be solved without perturbation theory. Collect the powers of z:

H = p_z²/2m_z + ½(m_z ω² + e²B²/m_x)z² + (ħkeB/m_x)z + ħ²k²/2m_x.

A form ½Kz² + gz equals ½K(z + g/K)² − g²/2K. The shift of z leaves the oscillator levels unchanged, so the k-dependent energy is

ħ²k²/2m_x − (ħkeB/m_x)² / [2(m_z ω² + e²B²/m_x)].

Define β = e²B²/(m_x m_z ω²). The denominator is 2m_z ω²(1 + β), and the expression becomes

(ħ²k²/2m_x)[1 − β/(1 + β)] = ħ²k²/[2m_x(1 + β)].

Hence, at any field,

m_x* = m_x(1 + β).

The increase is quadratic in B and larger for a softer well. Here every subband has the same mass, because the k-dependent term does not involve the oscillator quantum number. A general well need not share that property.

**General well: second order in the field**

Let H₀ = p_z²/2m_z + V(z), with energies E_n and real bound states |n⟩. The ground state |0⟩ is non-degenerate. Write z_n0 = ⟨n|z|0⟩. Sums over n include the continuum where there is one. Expanding the square gives

H = H₀ + ħ²k²/2m_x + (ħkeB/m_x)z + e²B²z²/2m_x.

The third term is of order B and must be taken to second order in perturbation theory. The fourth is already of order B², so its expectation value suffices: its cross term with the linear one is of order B³. Second-order perturbation theory subtracts |⟨n|W|0⟩|²/(E_n − E₀) for each n ≠ 0, where W is the perturbation. Therefore

E(k) = E₀ + ħ²k²/2m_x + (ħkeB/m_x)z₀₀ + (e²B²/2m_x)⟨z²⟩ − (ħkeB/m_x)² S + O(B³),

S = Σ_{n≠0} |z_n0|²/(E_n − E₀).

The linear term in k depends on where z = 0 was placed. To remove it, set z = z₀₀ + ζ. Then

ħk + eBz = ħ(k + eBz₀₀/ħ) + eBζ.

The bracket is a relabelled wavevector, and ζ has zero ground-state average. The matrix elements with n ≠ 0 do not change, because a constant connects no two orthogonal states. The diamagnetic energy at the shifted minimum is e²B²var(z)/2m_x, where var(z) = ⟨z²⟩ − z₀₀². I now take z₀₀ = 0.

The two terms in k² combine as

ħ²k²/2m_x − ħ²k²e²B²S/m_x² = (ħ²k²/2m_x)(1 − 2e²B²S/m_x).

So through order B²

m_x/m_x* = 1 − X,

m_x*/m_x = 1 + X,

X = (2e²B²/m_x) Σ_{n≠0} |z_n0|²/(E_n − E₀).

The two forms differ first at order X², beyond the accuracy claimed. Every energy denominator is positive for the ground subband. The matrix elements cannot all vanish, since their squares add up to var(z), which is positive. Hence X > 0 for B ≠ 0, and the mass perpendicular to the field increases.

There is no B³ correction to the curvature at k = 0. The Hamiltonian is unchanged when k and B both change sign, so E(k, B) = E(−k, −B), and the coefficient of k² is even in B. The next correction is of order B⁴.

**Check on the parabolic well**

For the oscillator, z connects the ground state to n = 1 alone, with |z₁₀|² = ħ/(2m_z ω) and E₁ − E₀ = ħω. Thus

S = 1/(2m_z ω²),

X = e²B²/(m_x m_z ω²) = β.

This reproduces the first case. A numerical test with m_x = 0.2 m₀, m_z = 0.9 m₀, ħω = 20 meV and B = 10 T gives an increase of 1.86141 % both from the formula and from diagonalization of H.

**What slows the electron**

The velocity is v = (1/ħ)∂E/∂k. Since the energy derivative equals the expectation value of ∂H/∂k,

v = (ħk + eB⟨z⟩)/m_x.

To first order in B the moving state is

|ψ⟩ = |0⟩ − (ħkeB/m_x) Σ_{n≠0} |n⟩ z_n0/(E_n − E₀).

The two cross terms in ⟨ψ|z|ψ⟩ are equal, which gives

⟨z⟩ = −2ħkeB S/m_x.

The sign agrees with the Lorentz force −ev × B, which points along −z for motion along +x. Inserting the displacement,

v = (ħk/m_x)(1 − 2e²B²S/m_x) = (ħk/m_x)(1 − X).

The displaced electron sits where the vector potential opposes ħk, so the same k carries less velocity. The intersubband matrix elements measure how easily the well lets this displacement occur.

**Bounds without the full sum**

Completeness gives var(z) = Σ_{n≠0}|z_n0|². Replacing every denominator in S by the smallest one, E₁ − E₀, can only enlarge the sum:

S ≤ var(z)/(E₁ − E₀).

For a lower bound, use [H₀, z] = −iħp_z/m_z, so that [z, [H₀, z]] = ħ²/m_z. The ground-state average of the double commutator is also 2Σ(E_n − E₀)|z_n0|². Therefore

Σ_{n≠0}(E_n − E₀)|z_n0|² = ħ²/2m_z.

Now write each |z_n0|² as the product of |z_n0|/√(E_n − E₀) and |z_n0|√(E_n − E₀). The Cauchy inequality yields

var(z)² ≤ S ħ²/2m_z,

S ≥ 2m_z var(z)²/ħ².

For the parabolic well both bounds equal 1/(2m_z ω²).

**Second case: hard walls**

Take V = 0 for |z| < L/2 and infinite walls outside. With q = π/L and N = √(2/L), the ground state is φ₀ = N cos qz. The infinite sum can be replaced by one differential equation. Define

f = −Σ_{n≠0} |n⟩ z_n0/(E_n − E₀).

Then (H₀ − E₀)f = −zφ₀ and S = −⟨φ₀|z|f⟩. Inside the well, with E₀ = ħ²q²/2m_z,

f″ + q²f = (2m_z N/ħ²) z cos qz.

Two trial functions are useful:

(d²/dz² + q²)[z cos qz] = −2q sin qz,

(d²/dz² + q²)[q(z² − L²/4) sin qz] = 2q sin qz + 4q²z cos qz.

Their sum leaves 4q²z cos qz, so

f = C[z cos qz + q(z² − L²/4) sin qz], C = m_z N/(2ħ²q²).

This f vanishes at both walls and is odd, hence orthogonal to φ₀, as required. With u = qz and NC = m_z/(ħ²q²L),

S = −[m_z/(ħ²q⁵L)] J,

J = ∫ [u² cos²u + u(u² − π²/4) sin u cos u] du,

where the limits are −π/2 and π/2. The integrals needed over this range are

∫u² du = π³/12,

∫u² cos 2u du = −π/2,

∫u sin 2u du = π/2,

∫u³ sin 2u du = π³/8 + (3/2)(−π/2) = π³/8 − 3π/4.

The last follows from integration by parts. Using cos²u = (1 + cos 2u)/2 and sin u cos u = (sin 2u)/2,

J = (π³/24 − π/4) + ½(π³/8 − 3π/4 − π³/8) = π³/24 − 5π/8 = −π(15 − π²)/24.

Since q⁵L = π⁵/L⁴,

S = (15 − π²)m_z L⁴/(24π⁴ħ²).

Introduce the magnetic length l_B by l_B² = ħ/(eB). Then e²B² = ħ²/l_B⁴ and

X = [(15 − π²)/(12π⁴)] (m_z/m_x)(L/l_B)⁴ ≈ 0.00439 (m_z/m_x)(L/l_B)⁴.

At fixed field and mass ratio, halving the width reduces X by a factor of 16. For an isotropic mass, the value of the mass cancels.

**Third case: two thin coupled layers**

Now let the electron occupy two thin layers at z = ±d/2, with tunnel splitting Δ between the symmetric and antisymmetric states. Keep these two states alone. Then z₁₀ has magnitude d/2, while z² ≈ d²/4 is the same for both and adds a constant. With c = ħeBd/(2m_x), the lower level, measured from a constant, is

E(k) = ħ²k²/2m_x − √(Δ²/4 + c²k²).

For small k the root is Δ/2 + c²k²/Δ, so

E(k) ≈ −Δ/2 + (ħ²k²/2m_x)(1 − X), X = e²B²d²/(2m_x Δ).

This is the general formula with one term in the sum. In this two-state model m_x/m_x* = 1 − X holds at any field, whereas in the parabolic well m_x*/m_x = 1 + X does. When X reaches 1 the curvature at k = 0 vanishes; beyond that, k = 0 becomes a maximum between two minima. The notion of one heavier parabola has then failed. A small subband gap is therefore dangerous even at a modest field.

**A finite well in numbers**

Consider a GaAs well between AlGaAs barriers, with rough typical parameters: width 15 nm, barrier 0.25 eV, isotropic mass 0.067 m₀, sheet density 10¹¹ cm⁻² and temperature 4 K. Doping is symmetric and the field is 10 T, so l_B = 8.113 nm. The values below come from the numerical output.

The first gap is 50.75 meV and |z₁₀| = 3.297 nm. The first excited state contributes

(3.297 nm)²/(0.05075 eV) ≈ 214.2 nm²/eV

to S, out of a total of 214.45 nm²/eV (a finer discretization moves this total by about 0.02 nm²/eV). The bounds are 210.46 and 215.54 nm²/eV, so for this well the variance and the gap nearly fix the answer.

For two spin directions k_F² = 2πn = 0.006283 nm⁻². The zero-field Fermi energy, 3.573 meV, equals ħ²k_F²/2m_x, which gives ħ²/m_x = 1.137 eV nm². Then

X = 2(ħ²/m_x)S/l_B⁴ = 2 × 1.137 × 214.45/(8.113)⁴ ≈ 0.1126.

The mass rises from 0.067 m₀ to 0.0745 m₀ in second order. Diagonalization at 10 T gives 0.0749 m₀, an increase of 11.8 % instead of 11.3 %. Second order thus misses about 4 % of the increase itself. At 5 T the two increases are 2.815 % and 2.847 %, a miss of about 1 %. Between 2 T and 4 T the remainder m_x/m_x* − 1 + X grows as B to the power 3.99, as expected for a B⁴ correction.

At k_F = 0.0793 nm⁻¹ the displacement predicted to first order in B is −0.59 nm; the full displacement at 10 T is slightly smaller. The linear coupling (ħk_F eB/m_x)|z₁₀| is 4.5 meV, small beside the gap. The mass defined by ħk/v at that wavevector is raised by 11.7 %, close to the value at k = 0.

The hard-wall formula gives only 5.1 % for the same nominal width. The difference comes from penetration into the barriers. At the wall the outside wave decays as exp(−κ|z|), with 1/κ = 1.563 nm. Extending the inside wave along its tangent there, it would reach zero a distance 1/κ further out. This suggests an effective width of 15 + 2 × 1.563 = 18.13 nm, and

5.129 % × (18.13/15)⁴ ≈ 10.9 %.

That accounts for most of the difference, although only 1.2 % of the probability lies in the barriers. The fourth power makes a small shift of the boundary count.

**Why the ground subband is special**

For subband j the same derivation replaces S by

S_j = Σ_{n≠j} |z_nj|²/(E_n − E_j).

Lower subbands now enter with negative denominators. In the finite well, the first excited subband becomes lighter: second order gives −2.4 % at 10 T and diagonalization gives −1.8 %. The ground state contributes about −11.2 % to the former, the higher states about +8.9 %. A modest higher-order change in either part is a large fraction of their difference, so second order is less accurate here than for the ground subband.

**The model and a real channel**

The chosen parameters lie in the usual range for GaAs wells at low temperature, while 10 T is a strong laboratory field, not a device operating condition. Several neglected effects can be sized:

- A barrier mass of 0.09 m₀ changes the directly calculated increase from 11.8 % to 12.4 %, each relative to its own zero-field mass.
- With non-parabolicity of about 0.6 eV⁻¹, the estimate m(ε) ≈ m(1 + 2αε), where ε is the energy above the band edge, gives a mass offset of 2.5 %. It is already present without the field; the diamagnetic shift adds only about 0.2 % of the mass to it. This estimate leaves out the change in the subband gap and in the response to the field, so it does not give the correction to the field-induced increase itself.
- Uniform electron charge in the well bends the potential by e²nL/(8ε_s) = 2.6 meV between centre and edge, for permittivity ε_s = 13ε₀. With the barriers kept flat, this raises X from 11.3 % to 11.5 %. The actual charge is concentrated near the centre; a self-consistent Hartree potential bends by about 3.3 meV and gives 11.6 %. These values describe one electron moving in a frozen potential. When the whole gas drifts, all electrons are displaced together, their Hartree field opposes the displacement, and X falls to about 11.0 %, below the value without charge. In a parabolic well the two Hartree effects cancel for such collective motion. Exchange and correlation are left out.
- A tilt of 1 degree out of the plane creates a Landau spacing ħeB⊥/√(m_x* m_y), where B⊥ is the field component along z. It is 0.30 meV with the bare mass and about 0.285 meV with the raised m_x*, comparable to the thermal energy of 0.34 meV. Thermal averaging then removes the Landau oscillations from measured quantities almost completely. At 5 degrees the spacing is about 1.4 meV, and without disorder the oscillations are no longer negligible at this temperature. Even a small perpendicular component still bends the in-plane motion.

The spin splitting is 0.25 meV for a g factor of size 0.44. The second subband lies 137 thermal energies above the Fermi level, and the tunnelling factor through a 20 nm barrier is about 10⁻¹¹; both effects are negligible here. One-sided doping makes the well asymmetric and requires its own V(z), but the formula still applies. In a test with a potential slope of 3 meV/nm inside the well and the origin displaced by 5 nm, the formula agreed with the diagonalized mass increase at 1 T within 2 %.

In Si and Ge each valley needs its own m_x and m_z. In a valley tilted relative to the layer, the kinetic energy couples p_z to the in-plane momentum, which this derivation excludes. Finally, the result concerns the mass. A mobility also requires the scattering time, and its dependence on the field has not been calculated here.

Computed values

```
Well width: 15.0 nm
Barrier height: 0.25 eV
Band mass: 0.067 m0
Magnetic field: 10.0 T
Sheet density: 1.0e+11 cm^-2
Temperature: 4.0 K
Magnetic length: 8.113 nm
Ground subband edge: 17.22 meV
First subband gap: 50.75 meV
Position matrix element |z10|: 3.297 nm
Position variance: 10.940 nm^2
Position sum S: 214.45 nm^2/eV
Lower bound on S: 210.46 nm^2/eV
Upper bound on S: 215.54 nm^2/eV
Share of first excited state in S: 99.86 %
Mass increase X, second order: 11.259 %
Mass increase, direct diagonalization: 11.780 %
Ground mass, second order: 0.07454 m0
Ground mass, direct: 0.07489 m0
At 2 T, second order / direct increase: 0.4504 / 0.4512 %
At 5 T, second order / direct increase: 2.8147 / 2.8467 %
Fitted order of remainder in B: 3.991 (no unit)
Hard-wall estimate of X: 5.129 %
First excited mass change, second order: -2.365 %
First excited mass change, direct: -1.772 %
Parabolic test, mx / mz: 0.2 / 0.9 m0
Parabolic test, level spacing: 20.0 meV
Parabolic test, formula: 1.86141 %
Parabolic test, direct: 1.86141 %
Diamagnetic shift, second order: 1.436 meV
Fermi wavevector: 0.0793 nm^-1
Fermi energy at zero field: 3.573 meV
Displacement at Fermi wavevector: -0.587 nm
Linear coupling at Fermi wavevector: 4.515 meV
Velocity-mass increase at Fermi wavevector: 11.694 %
Barrier mass used for mismatch: 0.09 m0
Mass increase with barrier mismatch: 12.371 %
Non-parabolicity parameter: 0.6 eV^-1
Non-parabolic mass offset estimate: 2.50 %
Its change through diamagnetic shift: 0.172 %
Relative permittivity: 13.0 (no unit)
Electrostatic bending: 2.610 meV
X with electrostatic bending: 11.517 %
Size of g factor: 0.44 (no unit)
Spin splitting: 0.255 meV
Landau spacing for 1 degree tilt: 0.302 meV
Thermal energy: 0.345 meV
(Gap - Fermi energy)/thermal energy: 136.9 (no unit)
Probability in barriers: 1.188 %
Amplitude decay length in barrier: 1.563 nm
Tunnelling factor through 20 nm: 7.68e-12 (no unit)
```
